\section*{Full Depletion of a Doped Silicon Nanowire by Surface Traps}

\section{Problem}

A long cylindrical silicon nanowire of radius $R$ is doped uniformly with phosphorus, at a density $N=10^{18}\ \mathrm{cm^{-3}}$. Its oxidized surface carries $N_s=10^{12}\ \mathrm{cm^{-2}}$ electron traps. A trap is neutral when empty and has charge $-e$ when filled. The trap level lies at a depth $D=0.56$ eV below the conduction band edge at the surface, which is the middle of the gap. The temperature is 300 K, and there is no gate, no applied voltage and no other charge.

\begin{enumerate}
\item[(a)] Below which radius can the traps take up all the electrons supplied by the donors?
\item[(b)] What fraction of the traps is filled in a thinner wire, and what fraction of the electrons stays free in a thicker one?
\item[(c)] Find the surface field and the band bending at the critical radius.
\item[(d)] How complete is the depletion at that radius, and how deep must the traps be?
\item[(e)] Estimate how fixed oxide charge, random numbers of dopants, confinement and incomplete donor ionization affect the answer.
\end{enumerate}

Take the relative permittivity of silicon as 11.7, its gap as 1.12 eV and its effective conduction band density as $N_c=2.74\times10^{19}\ \mathrm{cm^{-3}}$. The first two are rough values; the third follows from rough electron masses of 0.19 and 0.92 free-electron masses. Every donor is taken as ionized until part (e).

\section{Counting the electrons}

Consider a length $L$ of the wire. Its volume is $\pi R^2L$, so its donors supply $\pi R^2LN$ electrons. Its side surface has area $2\pi RL$, so its traps hold at most $2\pi RLN_s$ electrons. The traps can take all of them if
\begin{equation}
\pi R^2LN\le 2\pi RLN_s .
\end{equation}
Dividing by the positive quantity $\pi RLN$ gives
\begin{equation}
R\le R_c,\qquad R_c=\frac{2N_s}{N}.
\label{rc}
\end{equation}
For the given densities,
\begin{equation}
R_c=\frac{2\times10^{12}\ \mathrm{cm^{-2}}}{10^{18}\ \mathrm{cm^{-3}}}
=2\times10^{-6}\ \mathrm{cm}=20\ \mathrm{nm}.
\end{equation}
This is a radius; the diameter is 40 nm. At $R_c$ there are 1.257 donors and 1.257 traps per nanometre of wire.

The factor 2 comes from the shape. Below a flat surface, a depleted layer of thickness $w$ satisfies $Nw=N_s$, so $w=N_s/N=10$ nm. A cylinder has surface-to-volume ratio $2/R$, and the same traps can therefore empty it to its axis from a surface 20 nm away.

Equation \eqref{rc} states what the traps have room for. Whether they are in fact filled depends on their energy, which is the subject of part (d).

\section{Thinner and thicker wires}

Let $f$ be the filled fraction of the traps and $\delta$ the number of free electrons per donor. With no gate and no outside charge the wire is neutral. The donors contribute $+\pi R^2N$ elementary charges per length, the free electrons $-\pi R^2N\delta$ and the traps $-2\pi RN_sf$. Their sum vanishes:
\begin{equation}
\pi R^2N(1-\delta)=2\pi RN_sf
\quad\Longrightarrow\quad
1-\delta=\frac{R_c}{R}\,f .
\label{neutral}
\end{equation}

For $R<R_c$ there are more traps than electrons. If the traps are deep, $\delta$ is negligible and
\begin{equation}
f=\frac{R}{R_c}.
\end{equation}
For $R>R_c$ deep traps are filled, $f=1$, and
\begin{equation}
\delta=1-\frac{R_c}{R}.
\label{free}
\end{equation}
Equation \eqref{free} rests on neutrality and full traps alone. It doesn't depend on how the free electrons are distributed over the cross-section.

For their distribution, use a sharp depletion edge: a neutral core of radius $a$, surrounded by a shell without free electrons. The donors in the shell balance the filled traps,
\begin{equation}
\pi(R^2-a^2)N=2\pi RN_s
\quad\Longrightarrow\quad
a=R\sqrt{1-\frac{R_c}{R}} .
\end{equation}
The core opens as a square root of the excess radius. In a thick wire, $\sqrt{1-x}\simeq1-x/2$ with $x=R_c/R$ gives a shell thickness $R-a\simeq R_c/2=N_s/N$, the flat-surface result. For $R=40$ nm the core radius is $40\sqrt{0.5}=28.3$ nm and the shell is 11.7 nm thick, still somewhat more than the flat limit of 10 nm.

These statements can be tested without assuming a depletion edge. The potential $\varphi$ obeys the Poisson equation
\begin{equation}
\frac1r\frac{d}{dr}\left(r\frac{d\varphi}{dr}\right)=-\frac{e}{\varepsilon}\,[N-n(r)],
\qquad n(r)=n(0)\,e^{e[\varphi(r)-\varphi(0)]/kT},
\label{pb}
\end{equation}
where $\varepsilon$ is the permittivity of silicon. At the surface the outward field must equal $eN_sf/\varepsilon$, with $f$ given by the Fermi level. Numerical solutions for midgap traps at 300 K give:

\begin{center}
\begin{tabular}{cccc}
$R$ (nm) & $\delta$, numerical & $\delta$, counting & $f$ \\
10 & $2.48\times10^{-8}$ & 0 & 0.5000 \\
15 & $2.67\times10^{-7}$ & 0 & 0.7500 \\
20 & $8.38\times10^{-4}$ & 0 & 0.9992 \\
25 & 0.200 & 0.200 & 1.0000 \\
40 & 0.500 & 0.500 & 1.0000
\end{tabular}
\end{center}

By \eqref{free} the number of free electrons per length, divided by $R$, is $\pi N(R-R_c)$, a straight line in $R$. Extending the line through the numerical solutions at 25 and 30 nm down to zero gives a threshold of 20.000 nm. With $N=5\times10^{18}\ \mathrm{cm^{-3}}$ and $N_s=3\times10^{12}\ \mathrm{cm^{-2}}$, solutions at 15 and 18 nm give 12.000 nm, as \eqref{rc} requires. Neutrality is built into these solutions, so what the agreement confirms is that the traps are full above the threshold. In the 40 nm wire the electron density falls to $N/2$ at 28.33 nm, close to the sharp-edge value of 28.28 nm. The real edge is not sharp, however: the density falls from 90\% to 10\% of $N$ between 19.3 and 34.9 nm, a distance of almost four Debye lengths, where the Debye length is $\sqrt{\varepsilon kT/(e^2N)}=4.1$ nm.

\section{Field and band bending}

In the fully depleted wire the positive donors are uncompensated inside the silicon. Apply Gauss's law to a coaxial cylinder of radius $r<R$ and length $L$. By symmetry the field $\mathcal E$ is radial, so there is flux through the side only:
\begin{equation}
2\pi rL\,\mathcal E(r)=\frac{eN\pi r^2L}{\varepsilon}
\quad\Longrightarrow\quad
\mathcal E(r)=\frac{eNr}{2\varepsilon}.
\end{equation}
At $r=R_c$ we substitute $NR_c=2N_s$:
\begin{equation}
\mathcal E(R_c)=\frac{eN_s}{\varepsilon}=0.155\ \mathrm{MV/cm}.
\end{equation}
The field points outward, so the potential falls toward the surface and the energy of an electron, whose charge is $-e$, rises. Relative to the axis it is
\begin{equation}
U(r)=e\int_0^r\mathcal E(r')\,dr'=\frac{e^2Nr^2}{4\varepsilon}.
\label{parabola}
\end{equation}
The band bending at the critical radius is therefore
\begin{equation}
\Delta U=\frac{e^2NR_c^2}{4\varepsilon}
=\tfrac12\,e\,\mathcal E(R_c)\,R_c .
\end{equation}
Since $0.1547$ MV/cm is $0.01547$ V/nm, $\Delta U=\tfrac12(0.01547)(20)\ \mathrm{eV}=0.155$ eV. The numerical solution of \eqref{pb} gives 0.1544 eV, slightly less because a few electrons remain.

The bending is far below the gap of 1.12 eV. Without applied voltage, no valence state in the wire is then level with a conduction state, so there is no band-to-band tunnelling. Nor can an electron gain enough energy from the built-in drop to create an electron--hole pair.

\section{How complete is the depletion?}

\subsection{Occupation of traps and band}

At a finite temperature some electrons leave the traps. Let $E_t$ be the trap level and $E_F$ the Fermi level, which is uniform in equilibrium. The filled fraction is
\begin{equation}
f=\frac{1}{1+e^{(E_t-E_F)/kT}}
\quad\Longrightarrow\quad
e^{(E_F-E_t)/kT}=\frac{f}{1-f}.
\label{trap}
\end{equation}
If the filled and empty states have different numbers of spin arrangements, that factor shifts $E_t$ by a few $kT$ at most and is absorbed in $D$.

The conduction band edge is $E_c(r)=E_c(0)+U(r)$. The trap depth is measured at the surface, $D=E_c(R)-E_t$. On the axis, therefore,
\begin{equation}
E_c(0)-E_F=[E_c(R)-E_t]-U(R)-(E_F-E_t)=D-U(R)-(E_F-E_t).
\end{equation}
Boltzmann statistics suffice, since even the full donor density is 27 times smaller than $N_c$. With \eqref{trap}, the electron density on the axis is
\begin{equation}
n(0)=N_c\,e^{-[E_c(0)-E_F]/kT}
=N_c\,e^{-[D-U(R)]/kT}\,\frac{f}{1-f}.
\label{axis}
\end{equation}

Now average the density over the cross-section. Write $\beta=U(R)/kT$ and $s=r^2/R^2$, so that $2r\,dr/R^2=ds$ and $U(r)/kT=\beta s$ by \eqref{parabola}:
\begin{equation}
\delta=\frac{1}{\pi R^2N}\int_0^R n(r)\,2\pi r\,dr
=\frac{n(0)}{N}\int_0^1e^{-\beta s}\,ds
=\frac{n(0)}{N}\,\frac{1-e^{-\beta}}{\beta}.
\end{equation}
Insert \eqref{axis} and use $e^{\beta}(1-e^{-\beta})=e^{\beta}-1$:
\begin{equation}
\delta=K\,\frac{f}{1-f},
\qquad
K=\frac{N_c}{N}\,\frac{e^{\beta}-1}{\beta}\,e^{-D/kT}.
\label{general}
\end{equation}
This uses the parabola of the bare donors and so requires $\delta\ll1$.

\subsection{Below the critical radius}

For $R=10$ nm half the traps are filled, so $f/(1-f)=1$ and the Fermi level coincides with the trap level. The bending varies as $R^2$ at fixed doping, so $\beta$ is a quarter of its value at $R_c$. There $\beta=0.1547/0.02585=5.98$; here it is 1.50. Equation \eqref{general} gives
\begin{equation}
\delta\simeq27.4\times2.32\times3.9\times10^{-10}\simeq2.5\times10^{-8},
\end{equation}
in agreement with the table. Such a wire is depleted for any practical purpose.

\subsection{At the critical radius}

At $R=R_c$, neutrality \eqref{neutral} reads $f=1-\delta$: each free electron has left one empty trap behind. Then $f/(1-f)=(1-\delta)/\delta$, and \eqref{general} becomes
\begin{equation}
\frac{\delta^2}{1-\delta}=K
\quad\Longrightarrow\quad
\delta=\frac{-K+\sqrt{K^2+4K}}{2}\simeq\sqrt K .
\label{residue}
\end{equation}
The positive root is taken because $\delta$ is a number of electrons. For midgap traps,
\begin{equation}
K\simeq27.4\times66.1\times3.9\times10^{-10}\simeq7.1\times10^{-7},
\qquad \delta\simeq8.4\times10^{-4}.
\end{equation}
With the charge spread uniformly, fewer than one electron in a thousand stays free. The mean free density is about $8\times10^{14}\ \mathrm{cm^{-3}}$: small beside the doping, but not zero. ``Fully depleted'' is meant in this sense.

As long as the residue is small, the square root makes it fall only as $e^{-D/2kT}$ with trap depth. At the fixed radius of 20 nm, the numerical solution and \eqref{residue} give:

\begin{center}
\begin{tabular}{cccc}
$D$ (eV) & $T$ (K) & $\delta$, numerical & $\delta$, formula \\
0.56 & 300 & 0.00084 & 0.00084 \\
0.45 & 300 & 0.00681 & 0.00705 \\
0.35 & 300 & 0.040 & 0.048 \\
0.25 & 300 & 0.16 & 0.29 \\
0.56 & 400 & 0.0083 & 0.0085
\end{tabular}
\end{center}

The formula lies above the numerical value because it ignores the charge of the remaining electrons. That charge weakens the field at every radius, makes the potential well on the axis shallower, and so lets the well hold fewer electrons.

To keep the residue at $R_c$ below 1\%, set $\delta=0.01$ in \eqref{residue}, so that $K=1.0\times10^{-4}$. Solving for the depth gives
\begin{equation}
D=kT\ln\frac{27.4\times66.1}{1.0\times10^{-4}}\simeq0.43\ \mathrm{eV}.
\end{equation}
At 300 K and this doping and trap density, traps deeper than about 0.43 eV suffice; traps at 0.25 eV leave 16\% of the electrons free. Heating to 400 K, with the gap and trap depth held fixed, raises the midgap residue tenfold, to 0.8\%.

\section{Effects left out of the count}

\subsection{Fixed oxide charge}

Let the oxide hold $N_f$ positive elementary charges per area of the silicon surface. They offset part of the negative trap charge. With full traps and no free electrons, neutrality becomes
\begin{equation}
\pi R^2N+2\pi RN_f=2\pi RN_s
\quad\Longrightarrow\quad
R_c=\frac{2(N_s-N_f)}{N}.
\end{equation}
For $N_f=10^{11}\ \mathrm{cm^{-2}}$ the critical radius falls to 18 nm. The numerical solution with this charge added at the surface extrapolates to 18.000 nm.

\subsection{Random numbers of donors and traps}

A 100 nm segment at $R_c$ contains on average $\bar n=125.7$ donors and as many traps. If both numbers are independent and Poisson distributed, each has a relative spread $1/\sqrt{\bar n}$. The critical radius is proportional to their ratio, so to leading order the squares of the spreads add:
\begin{equation}
\frac{\sigma(R_c)}{R_c}\simeq\sqrt{\frac1{\bar n}+\frac1{\bar n}}
=\sqrt{\frac{2}{125.7}}=12.6\% .
\end{equation}
Random sampling of the two numbers gives 12.8\%. This is about 2.5 nm for a 100 nm segment; it falls as $1/\sqrt L$.

The random numbers also leave electrons without traps. At $R_c$ the surplus of donors over traps has mean zero and standard deviation $\sqrt{2\bar n}=15.9$. For a nearly normal distribution its positive part averages $15.9/\sqrt{2\pi}=6.3$, so about 5\% of the electrons in isolated 100 nm segments find no trap. This is far more than the thermal residue found above for uniform charge.

Random positions matter too. If every charge acts through the permittivity of silicon and the electrons do not rearrange, the electron energy on the axis at $R_c$ varies with a standard deviation of about 0.09 eV. The band bending is only 0.155 eV, so the smooth parabola \eqref{parabola} describes an average, not the potential in each place.

A wire meant to be depleted in every segment therefore needs a margin. At $R=15$ nm a 100 nm segment has on average 71 donors and 94 traps. The surplus of 23.6 traps is only 1.8 times its standard deviation, $\sqrt{71+94}\simeq12.8$. At $R=10$ nm the averages are 31 and 63, and the surplus is 3.2 standard deviations. This treats segments as isolated, with no electrons passing between them.

\subsection{Confinement}

A remaining electron moves in the parabola \eqref{parabola}. Equating it to $\tfrac12m\omega^2r^2$ gives
\begin{equation}
\omega=\sqrt{\frac{e^2N}{2\varepsilon m}},
\end{equation}
with zero-point energy $\tfrac12\hbar\omega$ for each of the two transverse directions. For a wire along a cubic axis, some conduction valleys have the light mass in both directions and the others have one light and one heavy mass. Their zero-point energies are 17.6 and 12.8 meV. Both are below $kT=25.9$ meV and far below the trap depth. They raise the electron energies in the band and so slightly favour the traps; the count \eqref{rc} is unchanged.

\subsection{Electrons bound to donors}

At $R_c$ the band edge on the axis lies 0.223 eV above the Fermi level. A donor has one empty state and two spin states for a bound electron. With binding energy $E_b$, the ratio of filled to empty probability on the axis is
\begin{equation}
2\,e^{-(0.223\ \mathrm{eV}-E_b)/kT}.
\end{equation}
For a rough bulk value $E_b=0.045$ eV, 0.21\% of the axial donors are occupied. The oxide screens less than silicon and can deepen the level; a generous 0.10 eV gives 1.7\%. Farther out the band edge is higher and the occupation smaller. For the smooth potential used here, complete ionization is thus a good assumption in the depleted wire; where random charges leave surplus electrons, some of these may be bound. In the neutral core of a thicker wire it is not assured, and $\delta$ in \eqref{free} should be read there as the fraction of electrons outside the traps, some of which may be bound.

\section{The real wire}

The doping is that of a heavily doped nanowire, and $10^{12}\ \mathrm{cm^{-2}}$ is the rough size of the trap density at a poor silicon--oxide interface. A well-passivated surface may have ten or more times fewer traps. With $10^{11}\ \mathrm{cm^{-2}}$ and the same doping, $R_c$ would be 2 nm, where a uniform donor density is no longer a sensible description. One assumption that real interfaces plainly break is the single trap level: their traps are spread over the gap, and not all of them turn negative on filling. The $N_s$ in \eqref{rc} is the density of those that do and that lie well below the Fermi level at threshold. If half of the $10^{12}\ \mathrm{cm^{-2}}$ qualify, the radius drops to 10 nm. Likewise $N$ is the density of electrically active donors; if half the phosphorus is inactive, the radius doubles to 40 nm. For this wire the 20 nm is thus at best as reliable as the two densities put into it.

\section*{Computed values}
\begin{verbatim}
donor density N = 1.0e+18 cm^-3
trap density Ns = 1.0e+12 cm^-2
temperature = 300 K, kT = 25.85 meV
silicon relative permittivity (rough) = 11.7
band density Nc = 2.74e+19 cm^-3
trap depth D (midgap) = 0.56 eV, gap (rough) = 1.12 eV
critical radius 2Ns/N = 20.00 nm
flat-surface depletion depth Ns/N = 10.00 nm
donors per length at R_c = 1.2566 per nm
trap sites per length at R_c = 1.2566 per nm
threshold from Poisson-Boltzmann = 20.000 nm
second case N = 5e+18 cm^-3, Ns = 3e+12 cm^-2:
  formula 12.00 nm, numerical 12.000 nm
with fixed charge 1e+11 cm^-2: formula 18.00 nm, numerical 18.000 nm
R (nm) | free fraction: numerical, formula | trap filling f
  10 | 2.48e-08, 0.0000 | 0.5000
  15 | 2.67e-07, 0.0000 | 0.7500
  20 | 8.38e-04, 0.0000 | 0.9992
  22 | 9.09e-02, 0.0909 | 1.0000
  25 | 2.00e-01, 0.2000 | 1.0000
  30 | 3.33e-01, 0.3333 | 1.0000
  40 | 5.00e-01, 0.5000 | 1.0000
core radius at R = 40 nm: sharp edge 28.28 nm, half density 28.33 nm
Debye length = 4.09 nm
band bending at R_c: formula 0.1547 eV, numerical 0.1544 eV
surface field at R_c: formula 0.1547 MV/cm, numerical 0.1545 MV/cm
axis band edge above Fermi level at R_c = 0.223 eV
free fraction at R_c: trap depth, T | numerical | formula
  0.56 eV, 300 K | 8.38e-04 | 8.42e-04
  0.45 eV, 300 K | 6.81e-03 | 7.05e-03
  0.35 eV, 300 K | 3.97e-02 | 4.77e-02
  0.25 eV, 300 K | 1.60e-01 | 2.86e-01
  0.56 eV, 400 K | 8.28e-03 | 8.49e-03
donors in a 100 nm segment at R_c = 125.7
relative spread of R_c: formula 12.6 %, sampled 12.8 %
zero-point energy, light-light valleys = 17.6 meV
zero-point energy, light-heavy valleys = 12.8 meV
axial donor 0.045 eV deep: occupied 0.21 %
axial donor 0.100 eV deep: occupied 1.72 %
\end{verbatim}
